# The Oxide Ceiling on the Uncorrected Trap Conductance Peak

When a trap density is extracted from the admittance of a gate stack, one must decide whether the peak of the raw ratio $G_m/\omega$ may be converted directly into a density, or whether the oxide capacitance must first be removed from the data. For a weak trap response behind a large oxide capacitance, the direct conversion costs a modest factor. For a strong response it fails altogether: the raw peak approaches a ceiling set by the oxide and the semiconductor, and a tenfold increase in trap density may hardly change it.

Let $C_{ox}$ be the oxide capacitance, $C_s$ the semiconductor capacitance without traps, and $C_{it}$ the low-frequency capacitance of a single trap level. All capacitances and conductances are per unit area. The result to be proved is

$$
\max_{\omega}\frac{G_m}{\omega}
=\frac{C_{ox}^2\,C_{it}}{2(C_{ox}+C_s)(C_{ox}+C_s+C_{it})}
\;\longrightarrow\;
\frac{C_{ox}^2}{2(C_{ox}+C_s)}
\quad (C_{it}\to\infty).
\tag{1}
$$

The maximum is taken over frequency before $C_{it}$ is made large. With the two operations in the other order the answer is zero, as shown below.

## Response of one trap level

Consider $N_t$ interface traps per unit area, all at one energy and all exchanging electrons with the conduction band of an n-type semiconductor. Let $f$ be their occupancy, $n$ the electron density at the surface, $c$ the capture coefficient and $e$ the emission rate. Capture needs an electron and an empty trap, and emission needs a filled one:

$$
\frac{df}{dt}=c\,n(1-f)-e f .
\tag{2}
$$

At the dc bias point, where $f=f_0$ and $n=n_0$, the two rates balance:

$$
e f_0=c\,n_0(1-f_0)
\quad\Rightarrow\quad
c\,n_0+e=c\,n_0\left(1+\frac{1-f_0}{f_0}\right)=\frac{c\,n_0}{f_0}.
\tag{3}
$$

Now let the surface potential change by a small $\delta\psi\,e^{j\omega t}$, counted positive when it attracts electrons. With $q>0$ the elementary charge and nondegenerate statistics at the surface, $n\propto e^{q\psi/kT}$, so $\delta n=n_0\,q\,\delta\psi/kT$. Keeping first-order terms in (2) gives

$$
j\omega\,\delta f=c(1-f_0)\,\delta n-(c\,n_0+e)\,\delta f .
\tag{4}
$$

We insert (3) and $\delta n$, collect $\delta f$ on the left, and multiply by $f_0/(c\,n_0)$:

$$
\delta f=\frac{f_0(1-f_0)}{1+j\omega\tau}\,\frac{q\,\delta\psi}{kT},
\qquad
\tau=\frac{f_0}{c\,n_0}.
\tag{5}
$$

The trapped electrons add a charge $-qN_t\,\delta f$ at the interface, which requires a compensating charge $+qN_t\,\delta f$ on the gate. Dividing that gate charge by $\delta\psi$ gives the complex trap capacitance

$$
\frac{qN_t\,\delta f}{\delta\psi}=\frac{C_{it}}{1+j\omega\tau},
\qquad
C_{it}=\frac{q^2N_t}{kT}f_0(1-f_0).
\tag{6}
$$

Equations (5) and (6) give the limit $C_{it}\to\infty$ a definite meaning. If $N_t$ grows while the surface potential and the temperature are fixed, $C_{it}$ grows in proportion, whereas $\tau$ and $C_s$ do not change. The gate voltage must be readjusted along the way, because the traps also carry dc charge.

## Adding the oxide

The semiconductor charge and the trap charge respond to the same $\delta\psi$, so their capacitances add:

$$
C(\omega)=C_s+\frac{C_{it}}{1+j\omega\tau}.
\tag{7}
$$

We take the oxide as lossless and neglect series resistance. The gate charge then equals $C_{ox}$ times the voltage across the oxide, and it also balances the charge below it:

$$
\delta Q=C_{ox}(\delta V_g-\delta\psi)=C\,\delta\psi .
\tag{8}
$$

The second equality gives $\delta\psi=C_{ox}\,\delta V_g/(C_{ox}+C)$. The measured complex capacitance $\hat C=\delta Q/\delta V_g$ is therefore

$$
\hat C=\frac{C_{ox}C}{C_{ox}+C}
=C_{ox}-\frac{C_{ox}^2}{C_{ox}+C}.
\tag{9}
$$

The current is $j\omega\,\delta Q$, so the measured admittance is $j\omega\hat C=G_m+j\omega C_m$. Division by $j\omega$ fixes the sign of the loss:

$$
\hat C=C_m-j\frac{G_m}{\omega},
\qquad
\frac{G_m}{\omega}=-\operatorname{Im}\hat C .
\tag{10}
$$

The energy dissipated per cycle and unit area at voltage amplitude $V$ is the mean power $G_mV^2/2$ times the period $2\pi/\omega$, or $\pi V^2G_m/\omega$. The ratio $G_m/\omega$ thus measures loss per cycle.

## Peak height and ceiling

Write $a=C_{ox}+C_s$ and $x=\omega\tau$. From (7),

$$
\frac{1}{C_{ox}+C}
=\frac{1}{a+C_{it}/(1+jx)}
=\frac{1+jx}{a+C_{it}+jax}.
\tag{11}
$$

To separate the imaginary part, multiply numerator and denominator by $a+C_{it}-jax$. The new numerator is

$$
(1+jx)(a+C_{it}-jax)
=a+C_{it}+ax^2+jx\,C_{it},
\tag{12}
$$

because the two terms $\pm jax$ cancel. The minus sign in (9) and the minus sign in (10) combine to a plus, so

$$
\frac{G_m}{\omega}
=\frac{C_{ox}^2\,C_{it}\,x}{(a+C_{it})^2+a^2x^2}
=\frac{C_{ox}^2\,C_{it}}{(a+C_{it})^2/x+a^2x}.
\tag{13}
$$

In the last form the frequency appears only in the denominator, as a sum of two positive terms whose product, $a^2(a+C_{it})^2$, is independent of $x$. The arithmetic mean of two positive numbers is at least their geometric mean, so the sum is at least $2a(a+C_{it})$, with equality when the terms are equal. Hence there is one maximum, at

$$
\omega_p\tau=1+\frac{C_{it}}{a},
\tag{14}
$$

and its height is

$$
P=\frac{C_{ox}^2C_{it}}{2a(a+C_{it})}
=P_\infty\frac{C_{it}}{a+C_{it}},
\qquad
P_\infty=\frac{C_{ox}^2}{2a}.
\tag{15}
$$

The factor $C_{it}/(a+C_{it})=1-a/(a+C_{it})$ rises strictly with $C_{it}$, stays below one, and tends to one. This proves (1). The ceiling is approached from below and is not reached at any finite trap density.

The ceiling can also be read from the capacitance. By (9), $\hat C$ tends to $C_{ox}-C_{ox}^2/(a+C_{it})$ at low frequency and to $C_{ox}-C_{ox}^2/a$ at high frequency. Their difference is $2P$, so the peak is half the capacitance step. As $C_{it}$ grows, the low-frequency value tends to $C_{ox}$, since the traps then hold the surface potential nearly fixed. The high-frequency value stays at $C_{ox}C_s/a$. The step is therefore bounded, and so is the loss.

At the peak itself, (14) gives a trap capacitance $C_{it}/(1+j\omega_p\tau)\to -ja$ for $C_{it}\gg a$. This is a pure conductance of size $\omega_p a$. More traps make the conductance larger, but the peak moves up in frequency in proportion, and the loss per cycle settles at a constant.

## Weak traps and fixed frequency

For $C_{it}\ll a$, (15) becomes

$$
P\simeq\frac12\left(\frac{C_{ox}}{C_{ox}+C_s}\right)^2C_{it}.
\tag{16}
$$

The trap branch alone has the loss $C_{it}x/(1+x^2)$, whose peak is $C_{it}/2$ at $x=1$. The squared factor in (16) is the voltage division between gate and surface, squared because loss is quadratic in voltage. Few traps are therefore not a sufficient condition for using raw data; $C_s\ll C_{ox}$ is needed as well.

At fixed frequency the behaviour is different. With $x$ held constant and $C_{it}\to\infty$, the first form of (13) gives

$$
\frac{G_m}{\omega}\simeq\frac{C_{ox}^2\,\omega\tau}{C_{it}}\to0 .
\tag{17}
$$

The peak has moved far above the chosen frequency. Between the rise at small $C_{it}$ and this fall lies a maximum. Setting the derivative of (13) with respect to $C_{it}$ to zero requires $(a+C_{it})^2+a^2x^2=2C_{it}(a+C_{it})$, which reduces to

$$
C_{it}=a\sqrt{1+x^2}.
\tag{18}
$$

A single-frequency reading below its maximum is thus compatible with two trap densities, one on each side of (18). The saturation in (1) can be seen in a measurement only if the frequency range follows $\omega_p$.

## The same ceiling for other trap spectra

The bound does not depend on there being one level. Let the trap branch be any sum of terms $C_i/(1+j\omega\tau_i)$ with positive $C_i$ and $\tau_i$, in parallel with the same $C_s$. Each term has a positive real part and a negative imaginary part, so $C_{ox}+C=X-jB$ with $X>a$ and $B>0$. From (9) and (10),

$$
\frac{G_m}{\omega}=C_{ox}^2\,\frac{B}{X^2+B^2}
\le\frac{C_{ox}^2}{2X}<\frac{C_{ox}^2}{2a},
\tag{19}
$$

where the first inequality is $X^2+B^2\ge2XB$. A raw peak above $P_\infty$ therefore signals something outside this circuit, such as leakage, series resistance or traps inside the oxide, or wrong values of $C_{ox}$ or $C_s$. Traps inside the oxide (border traps) lie behind only part of the oxide, so (19) does not bound them: in the stack worked out below, a level of $10^{13}\ \mathrm{cm^{-2}}$ placed 1 nm into the oxide gives a peak of $1.14P_\infty$. In a test with 100 random spectra of six trap times each, the largest loss found was 0.9999 of the ceiling.

## What can be recovered

Taking $2P$ for $C_{it}$, as would be right for the trap branch alone, gives an apparent trap capacitance below $C_{ox}^2/a$ whatever the true density. If $C_{ox}$ and $C_s$ are known, (15) can be inverted. With $r=P/P_\infty$,

$$
C_{it}=a\,\frac{r}{1-r},
\qquad
\frac{d\ln C_{it}}{d\ln P}=\frac{1}{1-r}=1+\frac{C_{it}}{a}.
\tag{20}
$$

The second relation is the price of inversion: a small relative error in the peak height is multiplied by $1+C_{it}/a$.

The other route uses both measured components at each frequency. Solving (9) for $C$ gives $C=C_{ox}\hat C/(C_{ox}-\hat C)$. With $L=G_m/\omega$ and $\hat C=C_m-jL$, multiply numerator and denominator by the conjugate of the denominator, $C_{ox}-C_m-jL$. The imaginary part of $(C_m-jL)(C_{ox}-C_m-jL)$ is $-L\,C_{ox}$, so the loss of the trap branch, written $G_p/\omega=-\operatorname{Im}C$, is

$$
\frac{G_p}{\omega}
=\frac{C_{ox}^2L}{(C_{ox}-C_m)^2+L^2}
=\frac{\omega G_mC_{ox}^2}{G_m^2+\omega^2(C_{ox}-C_m)^2}.
\tag{21}
$$

This correction needs no value of $C_s$, and for one level its peak is $C_{it}/2$ without a ceiling. It does need an accurate $C_{ox}$. By (9), $|C_{ox}-\hat C|=C_{ox}^2/|C_{ox}+C|$, which becomes small when the traps respond strongly. A given absolute error in $C_{ox}$ is then a larger fraction of the difference on which (21) depends.

## A worked gate stack

Take a 5 nm oxide of relative permittivity 8 on an n-type semiconductor with doping $10^{17}\ \mathrm{cm^{-3}}$ and relative permittivity 13.9, at 300 K. The surface is depleted by 0.25 V, and the level is half filled, $f_0=1/2$. The oxide capacitance is

$$
C_{ox}=\frac{8\varepsilon_0}{5\ \mathrm{nm}}=1.417\ \mathrm{\mu F/cm^2}.
$$

Let $N_d$ be the doping, $\varepsilon_s$ the semiconductor permittivity and $\psi_d=0.25$ V the band bending. The depletion width, with a correction $kT/q$ for the electrons remaining near the edge of the layer, is $W=\sqrt{2\varepsilon_s(\psi_d-kT/q)/(qN_d)}=58.7$ nm. Then $C_s=\varepsilon_s/W=0.210$ and $a=1.626\ \mathrm{\mu F/cm^2}$. The ceiling is

$$
P_\infty=\frac{(1.417)^2}{2(1.626)}
=0.617\ \mathrm{\mu F/cm^2}
=6.17\times10^{-3}\ \mathrm{F/m^2}.
$$

For the time constant, $c$ is the product of a capture cross section of $10^{-16}\ \mathrm{cm^2}$ and a mean electron speed of $5.31\times10^7\ \mathrm{cm/s}$. With $n_0=N_d\,e^{-q\psi_d/kT}=6.31\times10^{12}\ \mathrm{cm^{-3}}$, (5) gives

$$
\tau=\frac{0.5}{10^{-16}\times5.31\times10^{7}\times6.31\times10^{12}}\ \mathrm{s}
=14.9\ \mathrm{\mu s},
$$

or $1/(2\pi\tau)=10.7$ kHz. For $N_t=3\times10^{12}\ \mathrm{cm^{-2}}$, (6) with $kT/q=25.85$ mV gives $C_{it}=qN_t/(4kT/q)=4.65\ \mathrm{\mu F/cm^2}$. Then $1+C_{it}/a=3.86$, and

$$
P=0.617\times\frac{4.65}{1.626+4.65}
=0.457\ \mathrm{\mu F/cm^2},
\qquad
\frac{\omega_p}{2\pi}=3.86\times10.7=41\ \mathrm{kHz}.
$$

The table repeats this for other densities at the same band bending, temperature and capture cross section. The apparent density is obtained by setting $C_{it}=2P$ in (6).

| $N_t$ (cm⁻²) | Peak (µF/cm²) | Peak at (kHz) | Apparent $N_t$ (cm⁻²) | $G_m/\omega$ at 10 kHz (µF/cm²) |
|---|---|---|---|---|
| $10^{11}$ | 0.054 | 11.7 | $6.9\times10^{10}$ | 0.053 |
| $10^{12}$ | 0.301 | 20.9 | $3.9\times10^{11}$ | 0.235 |
| $3\times10^{12}$ | 0.457 | 41.2 | $5.9\times10^{11}$ | 0.210 |
| $10^{13}$ | 0.558 | 112 | $7.2\times10^{11}$ | 0.099 |
| $10^{14}$ | 0.611 | 1028 | $7.9\times10^{11}$ | 0.012 |

From $10^{13}$ to $10^{14}\ \mathrm{cm^{-2}}$ the peak rises by only 9 percent. At this band bending and temperature, and with the level half filled, the uncorrected reading cannot exceed $8.0\times10^{11}\ \mathrm{cm^{-2}}$. Even at $10^{11}\ \mathrm{cm^{-2}}$ it is 31 percent below the true density, mostly through the voltage division in (16), which alone gives a factor $(1.417/1.626)^2=0.76$.

The last column rises and then falls. At 10 kHz, $x=10/10.7=0.94$, and (18) puts the maximum at $C_{it}=1.37a=2.2\ \mathrm{\mu F/cm^2}$, between the second and third rows.

For $3\times10^{12}\ \mathrm{cm^{-2}}$, the correction (21) restores a peak of $2.32\ \mathrm{\mu F/cm^2}$, half of $C_{it}$. Inverting the raw height through (20) would turn a 1 percent error in $P$ into about 3.9 percent in $C_{it}$. The correction (21) has a similar price: a 1 percent error in $C_{ox}$ shifts the corrected peak by about 3.5 percent at this density, and by 10 to 13 percent at $10^{13}\ \mathrm{cm^{-2}}$.

The trap response was also tested without linearization. Equation (2) was integrated in time for this density, with a gate signal of 1 mV amplitude and with $C_s$ held constant. At 0.3, 1 and 3 times the peak frequency, the loss agreed with (13) to within 0.1 percent of the value from (13).

## Real gate stacks

The parameters are rough values for aluminium oxide on $\mathrm{In_{0.53}Ga_{0.47}As}$. The capture cross section is the least certain; it changes the peak frequency but not the height. The base density of $3\times10^{12}\ \mathrm{cm^{-2}}$ in one level is a severe case. A uniform continuum with the same $C_{it}$ would have a density of states $C_{it}/q^2\approx3\times10^{13}\ \mathrm{cm^{-2}\,eV^{-1}}$, well above the rough $10^{12}$ expected of a good interface of this kind. Real interfaces also tend to break the assumption of a single level, since their traps are usually spread in energy. For that continuum the raw peak is 0.335 instead of $0.457\ \mathrm{\mu F/cm^2}$, 27 percent lower. If the single level is kept but the band bending varies along the interface with a Gaussian spread of 40 mV rms, with $C_s$ unchanged and the same small-signal $\delta\psi$ everywhere, the peak is $0.362\ \mathrm{\mu F/cm^2}$, 21 percent lower. If the fluctuations instead form wide patches, each with its own $\delta\psi$, the peak is $0.333\ \mathrm{\mu F/cm^2}$, 27 percent lower. All stay below the ceiling, as (19) requires (patch by patch in the last case), but the factor 2 in the conversion belongs to the single level.

The other corrections, also for $3\times10^{12}\ \mathrm{cm^{-2}}$, differ widely in size:

- A gate amplitude of 25 mV lowers the loss at $\omega_p$ by 2.3 percent, with $C_s$ held constant.
- A series resistance of $5\times10^{-3}\ \mathrm{\Omega\,cm^2}$ changes the loss at $\omega_p$ by less than 0.1 percent.
- Tunnelling through an ideal oxide is negligible. The low-voltage formula for two metal electrodes, with an assumed barrier of 2.5 eV and mass of $0.25m_0$, gives a loss of order $10^{-8}$ of the peak, and a depleted semiconductor surface supplies fewer electrons than a metal. Leakage through oxide defects is not included.
- Hole capture proceeds at about 0.5 percent of the electron capture rate, if both cross sections are equal and the statistics are nondegenerate.
- Degeneracy in the bulk raises $n_0$ by 18 percent at fixed band bending for a parabolic band, and by about 15 percent with a nonparabolicity of $1.2\ \mathrm{eV^{-1}}$. For a level still half filled, this shortens $\tau$ and moves the peak up in frequency by the same factor, without changing its height if $C_s$ is unchanged.

Temperature matters more. At 358 K, with nondegenerate statistics, the same band bending and capture cross section, and a level without spin degeneracy fixed relative to the band edge, the occupancy falls to 0.41 and the peak to $0.430\ \mathrm{\mu F/cm^2}$, while its frequency rises from 41 to 228 kHz. A frequency range chosen at room temperature may then miss the peak. Hole capture, left out of these numbers, grows to about 3.5 percent of the electron rate, or about 7 percent if the gap narrows to 0.72 eV.

The limit of infinite trap density is also cut off by the dc charge of the traps. If they are half-filled donors, their charge adds to that of the depletion layer, and the oxide field is 0.47 MV/cm at $3\times10^{12}\ \mathrm{cm^{-2}}$ but 11 MV/cm at $10^{14}\ \mathrm{cm^{-2}}$. With a rough breakdown field of 8 MV/cm, the density of such donors cannot pass about $7\times10^{13}\ \mathrm{cm^{-2}}$ at this band bending, unless negative fixed charge near the interface compensates them. The peak would by then stand at 98.5 percent of the ceiling, so the last row of the table illustrates the mathematics rather than a usable device. Leakage may intervene earlier. With the assumed barrier of 2.5 eV, a metal-to-metal estimate of the tunnelling conductance reaches roughly a tenth of the trap loss near $6\times10^{13}\ \mathrm{cm^{-2}}$ and exceeds it at $7\times10^{13}\ \mathrm{cm^{-2}}$; with a barrier of 3.5 eV it stays negligible. For the single level, saturation sets in well before breakdown: at $10^{13}\ \mathrm{cm^{-2}}$ the field is 1.3 MV/cm, and the peak has already reached 90 percent of its limit. Traps spread in energy saturate more slowly: for the uniform continuum with ten times the $C_{it}$ of the base case, the peak is $0.455\ \mathrm{\mu F/cm^2}$, or 74 percent of the ceiling. So dense a continuum is itself limited by its dc charge: a Fermi level about 0.12 eV from the position at which the traps are neutral would already bring the oxide field to 8 MV/cm. The numerical output below gives the remaining intermediate values.

## Table of computed values

```
INPUTS (rough Al2O3 / n-InGaAs values)
temperature = 300 K, kT/q = 25.852 mV
oxide: 5.0 nm, relative permittivity 8.0
semiconductor relative permittivity = 13.9
doping = 1.00e+17 cm^-3, bending = 0.25 V
capture cross section = 1.0e-16 cm^2
electron mass = 0.041 m0, hole mass = 0.46 m0
band gap = 0.74 eV, level occupancy = 0.50
DERIVED VALUES
Cox = 1.4167 uF/cm^2
depletion width = 58.68 nm
Cs = 0.2097 uF/cm^2; Cox+Cs = 1.6264 uF/cm^2
Cs from Poisson integral = 0.2097 uF/cm^2
surface electron density = 6.312e+12 cm^-3
mean electron speed = 5.314e+07 cm/s
tau = 14.906 us; 1/(2 pi tau) = 10.678 kHz
ceiling = 0.6170 uF/cm^2 = 0.006170 F/m^2
largest apparent Nt = 7.964e+11 cm^-2
SWEEP: Nt, apparent Nt in cm^-2; Cit, peak, fixed in uF/cm^2
fixed means Gm/omega at 10 kHz; fp in kHz
Nt       Cit      fp       peak    peak/ceil  app.Nt   fixed
1.0e+11    0.155    11.69  0.0537  0.0870  6.93e+10  0.05301
1.0e+12    1.549    20.85  0.3010  0.4879  3.89e+11  0.23475
3.0e+12    4.648    41.19  0.4571  0.7408  5.90e+11  0.20956
1.0e+13   15.494   112.40  0.5584  0.9050  7.21e+11  0.09858
1.0e+14  154.937  1027.86  0.6106  0.9896  7.88e+11  0.01188
peak/ceiling at Cit/(Cox+Cs)=1e6: 0.9999990
BASE CASE Nt = 3.0e+12 cm^-2
corrected trap peak = 2.3241 uF/cm^2
relative-error amplification = 3.858
largest random-spectrum peak/ceiling = 0.9999
NEGLECTED EFFECTS, base case
25 mV gate amplitude: peak-frequency loss -2.251 %
level continuum, same Cit: peak = 0.3347 uF/cm^2
40 mV rms fluctuations: peak = 0.3617 uF/cm^2
series 5.0e-03 ohm cm^2: loss +0.057 %
tunnel barrier = 2.5 eV, mass = 0.25 m0
ideal tunnelling loss / trap peak = 2.79e-08
hole/electron capture-rate ratio = 0.0045
degeneracy raises surface density by factor 1.1836
at 358 K: occupancy = 0.4052, Cit = 3.755 uF/cm^2
at 358 K: peak = 0.4297 uF/cm^2, fp = 227.95 kHz
oxide field at Nt=3.0e+12 cm^-2: 0.472 MV/cm
oxide field at Nt=1.0e+13 cm^-2: 1.264 MV/cm
oxide field at Nt=1.0e+14 cm^-2: 11.442 MV/cm
rough breakdown field = 8.0 MV/cm
Nt at breakdown = 6.96e+13 cm^-2, peak/ceiling = 0.9851
```
